# Direct computation of a slab's thermal-breakdown fold and its mesh convergence: test program

```python
"""Thermal-breakdown fold of a slab, located directly and checked under refinement.

Result under test: the critical voltage is a regular root of
    F(u,v) = 0,   F_u phi = 0,   mean(phi) = 1,
and converges as 1/N^2 to the mesh-free value.
    u   temperature rise / theta_star, theta_star = kB T0^2/Ea
    v   rms voltage / V_star,          V_star = sqrt(k theta_star/sigma0)
    w   sigma0/sigma(T) = exp(-u/(1+eps u)), eps = kB T0/Ea
    B   h L/k (cooling number), N number of cells, phi null vector of F_u
    F = -A u + v^2 w/mean(w)^2  (conduction plus Joule heat, common current)
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical values: soda-lime glass plate in stirred hot oil
L, T0, Ea = 3e-3, 420.0, 0.85            # m, K, eV
sigma0, k_th, h_oil = 5e-7, 1.0, 500.0   # S/m, W/(m K), W/(m^2 K)
heat_cap, eps_r, freq = 2.2e6, 7.5, 50.0  # J/(m^3 K), -, Hz
kB = sc.k / sc.e                         # eV/K
eps = kB * T0 / Ea
theta = kB * T0**2 / Ea
V_star = np.sqrt(k_th * theta / sigma0)
B0 = h_oil * L / k_th
tau = heat_cap * L**2 / k_th


def resist(u):
    """Relative resistivity w and its first two derivatives."""
    y = 1 + eps * u
    w = np.exp(-u / y)
    return w, -w / y**2, w * (1 / y**4 + 2 * eps / y**3)


def conduction(N, B):
    A = N**2 * (2 * np.eye(N) - np.eye(N, k=1) - np.eye(N, k=-1))
    b = 1 / (1 / B + 1 / (2 * N))
    A[0, 0] = A[-1, -1] = N**2 + N * b
    return A


def residual(u, v, A):
    w = resist(u)[0]
    return -A @ u + v**2 * w / w.mean()**2


def jac_u(u, v, A):
    w, w1, _ = resist(u)
    m = w.mean()
    return -A + v**2 * (np.diag(w1) / m**2
                        - 2 * np.outer(w, w1) / (len(u) * m**3))


def jac_v(u, v):
    w = resist(u)[0]
    return 2 * v * w / w.mean()**2


def extended(z, A):
    N = len(A)
    u, v, phi = z[:N], z[N], z[N + 1:]
    return np.concatenate([residual(u, v, A), jac_u(u, v, A) @ phi,
                           [phi.mean() - 1]])


def second_form(u, v, phi):
    """Derivative of (F_u phi) with respect to u at fixed phi."""
    w, w1, w2 = resist(u)
    N, m, M1 = len(u), w.mean(), (w1 * phi).mean()
    return v**2 * (np.diag(w2 * phi) / m**2
                   - 2 * np.outer(w1 * phi, w1) / (N * m**3)
                   - 2 * np.diag(w1) * M1 / m**3
                   - 2 * np.outer(w, w2 * phi) / (N * m**3)
                   + 6 * M1 * np.outer(w, w1) / (N * m**4))


def extended_jac(z, A):
    N = len(A)
    u, v, phi = z[:N], z[N], z[N + 1:]
    w, w1, _ = resist(u)
    m = w.mean()
    M = np.zeros((2 * N + 1, 2 * N + 1))
    M[:N, :N] = M[N:2 * N, N + 1:] = jac_u(u, v, A)
    M[:N, N] = jac_v(u, v)
    M[N:2 * N, :N] = second_form(u, v, phi)
    M[N:2 * N, N] = 2 * v * (w1 * phi / m**2
                             - 2 * w * (w1 * phi).mean() / m**3)
    M[-1, N + 1:] = 1 / N
    return M


def solve_fold(z, A):
    steps = []
    for _ in range(25):
        dz = np.linalg.solve(extended_jac(z, A), -extended(z, A))
        z = z + dz
        steps.append(np.abs(dz).max())
        if steps[-1] < 1e-9:
            return z, steps
    raise RuntimeError("fold iteration did not converge")


def branch_point(mean_u, u, v, A):
    """Steady state with prescribed mean u; the voltage is an unknown."""
    N = len(A)
    for _ in range(40):
        M = np.zeros((N + 1, N + 1))
        M[:N, :N], M[:N, N], M[N, :N] = jac_u(u, v, A), jac_v(u, v), 1 / N
        rhs = -np.append(residual(u, v, A), u.mean() - mean_u)
        d = np.linalg.solve(M, rhs)
        u, v = u + d[:N], v + d[N]
        if np.abs(d).max() < 1e-9:
            return u, v
    raise RuntimeError("branch iteration did not converge")


def trace(A, B, means):
    u = means[0] * np.ones(len(A))
    v = np.sqrt(means[0] / (1 / 12 + 1 / (2 * B)))
    out = []
    for a in means:
        u, v = branch_point(a, u * a / u.mean(), v, A)
        out.append((u, v))
    return out


# Mesh-free reference from the potential-temperature relation
g, gw = np.polynomial.legendre.leggauss(30)
g, gw = (g + 1) / 2, gw / 2


def mean_w(um, d, t):
    """Average of w between u = um - d t^2 and u = um."""
    t = np.atleast_1d(t)
    return resist(um - d * np.outer(t**2, g))[0] @ gw


def slab_state(um, B):
    """Voltage, face u and scaled current for midplane value um."""
    def current(d):
        return 2 * np.sqrt(2 * d) * (gw @ mean_w(um, d, g)**-0.5)

    def voltage(d):
        return 2 * np.sqrt(2 * d * mean_w(um, d, 1.0)[0])
    d = brentq(lambda d: current(d) * voltage(d) / 2 - B * (um - d),
               0, um, xtol=1e-15)
    return voltage(d), um - d, current(d)


def reference_fold(B):
    r = minimize_scalar(lambda x: -slab_state(x, B)[0], bounds=(0.2, 6),
                        method="bounded", options={"xatol": 1e-9})
    assert 0.3 < r.x < 5.9
    return (r.x,) + slab_state(r.x, B)


um_ref, v_ref, us_ref, j_ref = reference_fold(B0)
scan = [slab_state(x, B0)[0] for x in np.linspace(0.05, um_ref, 60)]
assert np.all(np.diff(scan) > 0)         # it is the first fold from v = 0

# Reference checked by integrating the heat equation in SI units
J_ref = j_ref * sigma0 * V_star / L


def sigma(T):
    return sigma0 * np.exp(Ea / kB * (1 / T0 - 1 / T))


s = solve_ivp(lambda x, y: [y[1], -J_ref**2 / (sigma(y[0]) * k_th),
                            J_ref / sigma(y[0])],
              (0, L / 2), [T0 + theta * um_ref, 0, 0], rtol=1e-10, atol=1e-8)
T_face, grad_face, half_V = s.y[:, -1]
assert abs(2 * half_V / (v_ref * V_star) - 1) < 1e-6
assert abs(-k_th * grad_face / (h_oil * (T_face - T0)) - 1) < 1e-6

# Thin, weakly cooled slab must reduce to one uniform temperature
lump = minimize_scalar(lambda u: -u * resist(u)[0], bounds=(0.2, 6),
                       method="bounded")
assert abs(reference_fold(1e-4)[1] / np.sqrt(-2e-4 * lump.fun) - 1) < 1e-3
V_thin = np.sqrt(-2 * B0 * lump.fun) * V_star

# Direct fold solution on successively finer meshes
meshes = [10, 20, 40, 80, 160]
A = conduction(10, B0)
path = trace(A, B0, np.arange(0.2, 5.0, 0.2))
top = int(np.argmax([p[1] for p in path]))
assert 0 < top < len(path) - 1
phi0 = (path[top][0] - path[top - 1][0]) / 0.2
z = np.concatenate([path[top][0], [path[top][1]], phi0])

exact_J = extended_jac(z, A)             # complex-step check of derivatives
for col in range(len(z)):
    zc = z.astype(complex)
    zc[col] += 1e-30j
    diff = extended(zc, A).imag / 1e-30 - exact_J[:, col]
    assert np.abs(diff).max() < 1e-9 * np.abs(exact_J).max()

folds, histories = {}, {}
for N in meshes:
    if N > 10:
        n = len(A)
        xo, xn = (np.arange(n) + 0.5) / n, (np.arange(N) + 0.5) / N
        p = np.interp(xn, xo, z[n + 1:])
        z = np.concatenate([np.interp(xn, xo, z[:n]), [z[n]], p / p.mean()])
        A = conduction(N, B0)
    z, histories[N] = solve_fold(z, A)
    folds[N] = z
vc = np.array([folds[N][N] for N in meshes])
err = vc / v_ref - 1
orders = np.log2(np.diff(vc)[:-1] / np.diff(vc)[1:])
richardson = vc[-1] + (vc[-1] - vc[-2]) / 3
assert abs(orders[-1] - 2) < 0.05
assert abs(err[-1]) < 1e-3 and abs(richardson / v_ref - 1) < 1e-6
for a, b in zip(histories[10], histories[10][1:]):
    assert b < 20 * a**2 + 1e-9          # quadratic Newton convergence

# Structure of the fold on the 20-cell mesh
N = 20
A, z = conduction(N, B0), folds[N]
u, v, phi = z[:N], z[N], z[N + 1:]
Fu = jac_u(u, v, A)
off = Fu[~np.eye(N, dtype=bool)]
eig = np.sort(np.linalg.eigvals(Fu).real)[::-1]
assert phi.min() > 0 and off.min() > 0
assert abs(eig[0]) < 1e-8 and eig[1] < -0.1
cond_plain = np.linalg.cond(Fu)
cond_ext = np.linalg.cond(extended_jac(z, A))
assert cond_plain > 1e10 and cond_ext < 1e7


def gain(u, v):
    """Feedback through the common current; unity marks the fold."""
    w, w1, _ = resist(u)
    m = w.mean()
    K = A - v**2 * np.diag(w1) / m**2
    return 2 * v**2 / (len(u) * m**3) * (-w1 @ np.linalg.solve(K, w))


half = branch_point(u.mean() / 2, u / 2, 0.9 * v, A)
gain_half, gain_fold = gain(*half), gain(u, v)
assert gain_half < 1 and abs(gain_fold - 1) < 1e-9
assert np.linalg.eigvals(jac_u(*half, A)).real.max() < 0

best = minimize_scalar(lambda a: -branch_point(a, u, v, A)[1],
                       bounds=(u.mean() - 0.4, u.mean() + 0.4),
                       method="bounded", options={"xatol": 1e-7})
assert abs(-best.fun / v - 1) < 1e-9     # fold = local maximum of branch voltage

left = np.linalg.svd(Fu)[0][:, -1]
left = left * np.sign(left.sum())
assert left.min() > 0 and left @ jac_v(u, v) > 0
curv = -left @ second_form(u, v, phi) @ phi / (left @ jac_v(u, v))
da = 0.05
curv_fd = (branch_point(u.mean() + da, u, v, A)[1] - 2 * v
           + branch_point(u.mean() - da, u, v, A)[1]) / da**2
assert curv < 0 and abs(curv_fd / curv - 1) < 0.01

# Time integration from ambient temperature on both sides of the fold
rise_stop = 150.0                        # K, end of the runaway run


def hot(t, y):
    return y.max() - rise_stop / theta


hot.terminal = True
runs = {}
for f in (0.98, 1.02):
    runs[f] = solve_ivp(lambda t, y: residual(y, f * v, A), (0, 400),
                        np.zeros(N), method="BDF", events=hot,
                        jac=lambda t, y: jac_u(y, f * v, A),
                        rtol=1e-7, atol=1e-9)
u_low = runs[0.98].y[:, -1]
assert runs[0.98].status == 0 and u_low.max() < u.max()
assert abs(branch_point(u_low.mean(), u_low, v, A)[1] / (0.98 * v) - 1) < 1e-5
assert runs[1.02].status == 1

# Faces held at T0: voltage rises and the state is stable over the traced range.
# At larger rises the voltage levels off, so strong cooling does not remove
# thermal breakdown. These are values of the thermal model only: at the printed
# states the peak field at the faces exceeds the rough strength E_rough.
A_iso = conduction(80, np.inf)
iso = trace(A_iso, np.inf, np.arange(1, 11) * 0.2)
assert np.all(np.diff([p[1] for p in iso]) > 0)
assert max(np.linalg.eigvals(jac_u(*p, A_iso)).real.max() for p in iso) < 0

# Size of neglected effects at the fold
V_c = v_ref * V_star
omega = 2 * np.pi * freq
w_face = resist(us_ref)[0]
E_peak = np.sqrt(2) * J_ref * w_face / sigma0
ripple = J_ref**2 * w_face / sigma0 / (2 * omega * heat_cap)
kappa = omega * eps_r * sc.epsilon_0 / sigma0
w = resist(folds[160][:160])[0]
imp = 1 / (1 / w + 1j * kappa)
power_shift = imp.real.mean() / abs(imp.mean())**2 * w.mean() - 1
hop, C_dl, k_slope, E_rough = 1e-9, 0.1, 1e-3, 1e7  # m, F/m^2, 1/K, V/m
x_hop = hop * E_peak / (2 * kB * (T0 + theta * us_ref))
hop_gain = np.sinh(x_hop) / x_hop - 1
V_dl = np.sqrt(2) * J_ref / (omega * C_dl)
ck = 1 + k_slope * theta * um_ref
shift_k = np.sqrt(ck) * reference_fold(B0 / ck)[1] / v_ref - 1
shift_h = reference_fold(1.1 * B0)[1] / v_ref - 1

print(f"thickness {L*1e3:.1f} mm; ambient {T0:.0f} K; Ea {Ea:.2f} eV")
print(f"sigma0 {sigma0:.1e} S/m; k {k_th:.1f} W/(m K); h {h_oil:.0f} W/(m^2 K)")
print(f"heat capacity {heat_cap:.1e} J/(m^3 K); eps_r {eps_r}; {freq:.0f} Hz")
print(f"theta_star {theta:.3f} K; V_star {V_star/1e3:.4f} kV; eps {eps:.5f}")
print(f"cooling number B {B0:.3f}; diffusion time L^2 c/k {tau:.2f} s")
for i, n in enumerate(meshes):
    print(f"N={n:3d}: V_c {vc[i]*V_star/1e3:.6f} kV; relative error {err[i]:.3e}")
print("observed orders:", " ".join(f"{p:.4f}" for p in orders))
print(f"shift of V_c from N=80 to 160: {(vc[-1]-vc[-2])*V_star:.4f} V")
print(f"Richardson V_c {richardson*V_star/1e3:.6f} kV")
print(f"mesh-free V_c {V_c/1e3:.6f} kV rms; scaled v_c {v_ref:.6f}")
print(f"mean field at V_c {V_c/L/1e6:.4f} kV/mm rms")
print(f"uniform-temperature estimate of V_c {V_thin/1e3:.4f} kV")
print(f"fold rise: midplane {theta*um_ref:.3f} K; face {theta*us_ref:.3f} K")
print(f"fold current density {J_ref:.4f} A/m^2 rms")
print(f"fold heat loss, both faces {J_ref*V_c/1e3:.3f} kW/m^2")
print("Newton largest steps, N=10:", " ".join(f"{q:.1e}" for q in histories[10]))
print(f"N=20 null vector at the fold: face cell {phi[0]:.4f}, middle {phi[N//2]:.4f}")
print(f"N=20 condition number: F_u {cond_plain:.1e}; extended {cond_ext:.1e}")
print(f"N=20 current-feedback gain: half mean rise {gain_half:.4f}; fold {gain_fold:.6f}")
print(f"N=20 second eigenvalue {eig[1]:.4f} (scaled), {eig[1]/tau:.4f} 1/s")
print(f"N=20 curvature d2v/dmean(u)2: formula {curv:.5f}; differences {curv_fd:.5f}")
print(f"0.98 V_c of the same mesh: settles at peak rise {theta*u_low.max():.2f} K (N=20)")
print(f"1.02 V_c of the same mesh: rise of {rise_stop:.0f} K reached after {runs[1.02].t[-1]*tau:.1f} s")
for i in (4, 9):
    print(f"isothermal faces (finite mesh), mean rise {theta*iso[i][0].mean():.2f} K: "
          f"{iso[i][1]*V_star/1e3:.4f} kV")
print(f"displacement/conduction ratio at ambient {kappa:.4f}")
print(f"total heating change by displacement current {power_shift:.2e}")
print(f"temperature ripple amplitude at the faces (upper figure) {ripple*1e3:.3f} mK")
print(f"field-assisted hopping ({hop*1e9:.0f} nm, rough): conductivity +{100*hop_gain:.3f} %")
print(f"electrode polarization ({C_dl} F/m^2, rough): {V_dl:.4f} V peak")
print(f"k larger by {100*(ck-1):.2f} %: V_c shifts {100*shift_k:.3f} %")
print(f"h larger by 10 %: V_c shifts {100*shift_h:.3f} %")
print(f"peak local field {E_peak/1e6:.3f} kV/mm; "
      f"{100*E_peak/E_rough:.1f} % of rough strength {E_rough/1e6:.0f} kV/mm")
print("verified")
```

Output:

```
thickness 3.0 mm; ambient 420 K; Ea 0.85 eV
sigma0 5.0e-07 S/m; k 1.0 W/(m K); h 500 W/(m^2 K)
heat capacity 2.2e+06 J/(m^3 K); eps_r 7.5; 50 Hz
theta_star 17.884 K; V_star 5.9806 kV; eps 0.04258
cooling number B 1.500; diffusion time L^2 c/k 19.80 s
N= 10: V_c 5.766888 kV; relative error -2.392e-03
N= 20: V_c 5.777239 kV; relative error -6.010e-04
N= 40: V_c 5.779843 kV; relative error -1.504e-04
N= 80: V_c 5.780496 kV; relative error -3.762e-05
N=160: V_c 5.780659 kV; relative error -9.407e-06
observed orders: 1.9907 1.9976 1.9994
shift of V_c from N=80 to 160: 0.1631 V
Richardson V_c 5.780713 kV
mesh-free V_c 5.780713 kV rms; scaled v_c 0.966585
mean field at V_c 1.9269 kV/mm rms
uniform-temperature estimate of V_c 6.4243 kV
fold rise: midplane 21.771 K; face 16.049 K
fold current density 2.7762 A/m^2 rms
fold heat loss, both faces 16.049 kW/m^2
Newton largest steps, N=10: 9.7e-02 1.3e-03 1.4e-07 2.8e-14
N=20 null vector at the fold: face cell 0.8416, middle 1.0877
N=20 condition number: F_u 1.0e+16; extended 7.1e+03
N=20 current-feedback gain: half mean rise 0.6899; fold 1.000000
N=20 second eigenvalue -17.5671 (scaled), -0.8872 1/s
N=20 curvature d2v/dmean(u)2: formula -0.35334; differences -0.35365
0.98 V_c of the same mesh: settles at peak rise 15.95 K (N=20)
1.02 V_c of the same mesh: rise of 150 K reached after 166.5 s
isothermal faces (finite mesh), mean rise 17.88 K: 14.8938 kV
isothermal faces (finite mesh), mean rise 35.77 K: 16.7179 kV
displacement/conduction ratio at ambient 0.0417
total heating change by displacement current 1.76e-06
temperature ripple amplitude at the faces (upper figure) 4.698 mK
field-assisted hopping (1 nm, rough): conductivity +0.032 %
electrode polarization (0.1 F/m^2, rough): 0.1250 V peak
k larger by 2.18 %: V_c shifts 0.193 %
h larger by 10 %: V_c shifts 3.949 %
peak local field 3.308 kV/mm; 33.1 % of rough strength 10 kV/mm
verified
```
